# Real versus complex p orbitals in density-functional theory of open-shell atoms: a numerical check

```python
# Spurious energy spread D = E(real p) - E(complex |m|=1 p) in open p-shell atoms.
# One spin channel has one p electron (s=+1) or one p hole (s=-1), orbital sum_i c_i p_i,
# radial part R, spherical densities n0.  dn = s*a*R^2 P2/(4 pi), a=2 real, a=-1 complex.
# Q = Re(c c^+) - 1/3, trQ^2 = 2/3 - |<L>|^2/2,  U - U_sph = (3/25) F2 trQ^2,  D_H = 3 F2/50.
# LDA, second order: D_xc = 3/(40 pi) int f R^4 r^2 dr (f = same-spin kernel);
# exchange: -(2/15) C int 4 pi r^2 n0^(4/3) w^2 dr, w = R^2/(4 pi n0), C = (3/4)(6/pi)^(1/3).
# GGA tangential-gradient term: 9/(10 pi) int vsigma R^4 dr.
# Frozen Hartree-Fock and exact (FCI) theory: no spread.  Hartree atomic units.
import numpy as np
from scipy.linalg import eigh
from scipy.special import gamma, beta
from scipy.integrate import cumulative_trapezoid
from scipy.constants import physical_constants
from pyscf import gto, dft, scf, fci

EV = physical_constants['Hartree energy in eV'][0]
pi = np.pi
CX = 0.75 * (6 / pi) ** (1 / 3)
LDAX, LDA, PBE = 'LDA,', 'LDA,VWN', 'PBE,PBE'
ni = dft.numint.NumInt()
rng = np.random.default_rng(7)
x_, w_ = np.polynomial.legendre.leggauss(40)
mu, wmu = (x_ + 1) / 2, w_ / 2
P2 = 1.5 * mu ** 2 - 0.5
PKEYS = [(-1, 1, 1), (1, -1, 1), (1, 1, -1)]

def make_grid(mol, nr, na):
    g = dft.gen_grid.Grids(mol)
    g.atom_grid = (nr, na)
    g.prune = None
    g.build()
    return g

class Atom:
    def __init__(self, sym, spin, basis):
        m = self.mol = gto.M(atom=sym + ' 0 0 0', basis=basis, spin=spin, verbose=0)
        self.S, self.V = m.intor('int1e_ovlp'), m.intor('int1e_nuc')
        self.h = m.intor('int1e_kin') + self.V
        self.eri = m.intor('int2e')
        self.coarse = make_grid(m, 50, 302)
        p = np.array([0.11, 0.17, 0.23])
        ao = m.eval_gto('GTOval_sph', np.array([p, p*[-1, 1, 1], p*[1, -1, 1], p*[1, 1, -1]]))
        par = np.sign(ao[1:] * ao[0]).astype(int).T
        assert np.all(par != 0)
        self.blocks = {}
        for i, k in enumerate(par):
            self.blocks.setdefault(tuple(int(t) for t in k), []).append(i)
    def J(self, D):
        return np.einsum('ijkl,kl->ij', self.eri, D)
    def U(self, Dt):
        return 0.5 * np.sum(Dt * self.J(Dt))
    def exc(self, xc, D, g):
        return ni.nr_uks(self.mol, g, xc, np.ascontiguousarray(D.real))[1]
    def e_dft(self, xc, D, g):
        Dt = (D[0] + D[1]).real
        return np.sum(self.h * Dt) + self.U(Dt) + self.exc(xc, D, g)
    def e_hf(self, D):
        Dt = (D[0] + D[1]).real
        ex = sum(-0.5 * np.sum(d * np.einsum('acbd,cd->ab', self.eri, d.conj())).real for d in D)
        return np.sum(self.h * Dt) + self.U(Dt) + ex
    def scf(self, xc, p_occ, D):
        # 1s, 2s full; p_occ[spin] = occupations of px, py, pz, fixed by reflection parity
        S, n, Fs, es, C = self.S, len(self.S), [], [], None
        for it in range(80):
            F = self.h + self.J(D[0] + D[1]) + ni.nr_uks(self.mol, self.coarse, xc, D)[2]
            if it > 0:
                err = np.array([F[t] @ D[t] @ S - S @ D[t] @ F[t] for t in (0, 1)]).ravel()
                if abs(err).max() < 1e-6:
                    return D, C
                Fs, es = (Fs + [F])[-6:], (es + [err])[-6:]
                B = np.array(es) @ np.array(es).T
                k = len(es)
                A = np.ones((k + 1, k + 1)); A[:k, :k] = B / B.diagonal().min(); A[k, k] = 0
                rhs = np.zeros(k + 1); rhs[k] = 1
                co = np.linalg.lstsq(A, rhs, rcond=1e-14)[0][:k]
                F = np.tensordot(co / co.sum(), np.array(Fs), 1)
            C, D = [{}, {}], np.zeros((2, n, n))
            for t in (0, 1):
                for key, idx in self.blocks.items():
                    v = eigh(F[t][np.ix_(idx, idx)], S[np.ix_(idx, idx)])[1]
                    c = np.zeros((n, len(idx))); c[idx] = v
                    C[t][key] = c
                D[t] = C[t][(1, 1, 1)][:, :2] @ C[t][(1, 1, 1)][:, :2].T
                for o, key in zip(p_occ[t], PKEYS):
                    D[t] += o * np.outer(C[t][key][:, 0], C[t][key][:, 0])
        raise AssertionError('SCF not converged')
    def spherical(self, nup, ndn):
        d = scf.hf.init_guess_by_minao(self.mol)
        return self.scf(LDA, [[nup / 3] * 3, [ndn / 3] * 3], np.array([d / 2, d / 2]))

def log_grid(rmax):
    t = np.linspace(np.log(1e-4), np.log(rmax), 4001)
    return np.exp(t), t[1] - t[0]

def slater_F2(r, dt, R):
    rho = R * R * r * r
    inner = cumulative_trapezoid(rho * r ** 3, dx=dt, initial=0)
    return 2 * np.sum(rho * inner / r ** 2) * dt

def axial(m, xc, a, tang=True):
    # xc energy of the density with P2 amplitude a, radial x Gauss-Legendre quadrature
    r, R, dR = m['r'][:, None], m['R'][:, None], m['dR'][:, None]
    rho = np.zeros((2, 4, len(m['r']), len(mu)))
    rho[:, 0], rho[:, 3] = m['n'][:, :, None], m['dn'][:, :, None]
    amp, t = m['s'] * a / (4 * pi), m['sig']
    rho[t, 0] = np.maximum(rho[t, 0] + amp * R * R * P2, 0)
    rho[t, 3] += amp * 2 * R * dR * P2
    if tang:
        rho[t, 1] = -3 * amp * R * R / r * mu * np.sqrt(1 - mu * mu)
    rho = rho.reshape(2, 4, -1)
    arg = rho if xc == PBE else np.ascontiguousarray(rho[:, 0])
    e = dft.libxc.eval_xc(xc, arg, spin=1, deriv=1)[0] * (rho[0, 0] + rho[1, 0])
    return np.sum(e * (4 * pi * r ** 3 * m['dt'] * wmu).ravel())

def spread(m, xc, tang=True):
    return axial(m, xc, 2.0, tang) - axial(m, xc, -1.0, tang)

def curvature(m, xc, a, tang=True, lam=0.02):
    return ((axial(m, xc, a*lam, tang) + axial(m, xc, -a*lam, tang)) / 2 - axial(m, xc, 0.0)) / lam**2

# angular bracket of LDA exchange against its quadratic form
band = {}
for s, wmax in ((1, 1.0), (-1, 0.5)):
    rat = [1.0] + [np.sum(wmu * (np.maximum(1 + 2*s*w*P2, 0)**(4/3) - np.maximum(1 - s*w*P2, 0)**(4/3)))
                   / (2 / 15 * w * w) for w in np.linspace(0.02, wmax, 60)]
    band[s] = (min(rat), max(rat))
    assert 0.8 < band[s][0] and band[s][1] < 1.25
print('bracket/(2w^2/15): electron %.3f..%.3f, hole %.3f..%.3f' % (band[1] + band[-1]))

# hydrogen 2p (exchange is spin separable, so the other channel is a spectator)
r, dt = log_grid(70.0)
R = r * np.exp(-r / 2) / np.sqrt(24); dR = (1 - r / 2) * np.exp(-r / 2) / np.sqrt(24)
F2 = slater_F2(r, dt, R)
assert abs(F2 / (45 / 512) - 1) < 1e-4
g_re, g_co = 3 ** (7/3) / 11, 1.5 ** (4/3) * beta(0.5, 7/3) / 2
rad = 24 ** (-4/3) * gamma(17/3) * 0.75 ** (17/3)
dx = -CX * (4 * pi) ** (-1/3) * rad * (g_re - g_co)
sl = slice(None, None, 10)
mH = dict(r=r[sl], dt=10*dt, R=R[sl], dR=dR[sl], s=1, sig=0,
          n=np.array([R[sl]**2/(4*pi)]*2), dn=np.array([R[sl]*dR[sl]/(2*pi)]*2))
assert abs(spread(mH, LDAX) / dx - 1) < 1e-4
print('C = %.5f; H2p angular: real %.5f, complex %.5f, diff %.5f' % (CX, g_re, g_co, g_re - g_co))
print('H2p: F2 = %.3f mHa, int R^(8/3) r^2 dr = %.5f bohr^-1' % (1e3*F2, rad))
print('H2p: D_H = %.3f mHa, D_x = %.3f mHa, ratio %.3f' % (60*F2, 1e3*dx, -dx/(0.06*F2)))
print('H2p: net = %.3f mHa = %.4f eV' % (1e3*(0.06*F2 + dx), EV*(0.06*F2 + dx)))

c_re, c_co = np.array([0, 0, 1.0]), np.array([1, 1j, 0]) / np.sqrt(2)
for sym, spin, nup, ndn in (('B', 1, 1, 0), ('C', 2, 2, 0), ('O', 2, 3, 1), ('F', 1, 3, 2)):
    at = Atom(sym, spin, 'cc-pvtz')
    D0, C = at.spherical(nup, ndn)
    sig = 0 if ndn == 0 else 1
    k = (nup, ndn)[sig]; s = 1 if k == 1 else -1
    P = np.array([C[sig][key][:, 0] for key in PKEYS]).T
    def dens(c):
        D = D0.astype(complex); phi = P @ c
        D[sig] += s * (np.outer(phi, phi.conj()) - P @ P.T / 3)
        return D
    r, dt = log_grid(14.0)
    ao = at.mol.eval_gto('GTOval_sph_deriv1', np.ascontiguousarray(np.c_[0*r, 0*r, r]))
    R, dR = ao[0] @ P[:, 2] / np.sqrt(3/(4*pi)), ao[3] @ P[:, 2] / np.sqrt(3/(4*pi))
    n0 = np.array([np.sum((ao[0] @ d) * ao[0], 1) for d in D0])
    dn0 = np.array([2 * np.sum((ao[0] @ d) * ao[3], 1) for d in D0])
    F2 = slater_F2(r, dt, R)
    Lao = at.mol.intor('int1e_cg_irxp')
    hf0, dhf = at.e_hf(dens(c_re)), 0.0
    cr = rng.normal(size=3) + 1j * rng.normal(size=3)
    for c in (c_re, c_co, cr / np.linalg.norm(cr)):
        Q = np.outer(c, c.conj()).real - np.eye(3) / 3
        phi = P @ c
        L2 = sum(abs(phi.conj() @ M @ phi) ** 2 for M in Lao)
        assert abs(np.sum(Q * Q) - (2/3 - L2/2)) < 1e-6
        Dt = dens(c).sum(0).real
        assert abs(np.sum(at.h * (Dt - D0.sum(0)))) < 1e-7
        assert abs(at.U(Dt) - at.U(D0.sum(0)) - 3/25 * F2 * np.sum(Q*Q)) < 2e-5 * F2
        dhf = max(dhf, abs(at.e_hf(dens(c)) - hf0))
    assert dhf < 1e-7
    m = dict(r=r[sl], dt=10*dt, R=R[sl], dR=dR[sl], s=s, sig=sig, n=n0[:, sl], dn=dn0[:, sl])
    rr, Rr, nn, h = m['r'], m['R'], np.maximum(m['n'][sig], 1e-200), m['dt']
    w = Rr**2 / (4 * pi * nn)
    dH = 0.06 * F2
    x2 = -(2/15) * CX * np.sum(4*pi * rr**3 * nn**(4/3) * w*w) * h
    fxc = dft.libxc.eval_xc(LDA, np.ascontiguousarray(m['n']), spin=1, deriv=2)[2][0][:, 2*sig]
    xc2 = 3/(40*pi) * np.sum(fxc * Rr**4 * rr**3) * h
    rho = np.zeros((2, 4, len(rr))); rho[:, 0], rho[:, 3] = m['n'], m['dn']
    vs = dft.libxc.eval_xc(PBE, rho, spin=1, deriv=1)[1][1][:, 2*sig]
    tan2 = 9/(10*pi) * np.sum(vs * Rr**4 * rr) * h
    assert abs((curvature(m, LDAX, 2) - curvature(m, LDAX, -1)) / x2 - 1) < 2e-3
    assert abs((curvature(m, LDA, 2) - curvature(m, LDA, -1)) / xc2 - 1) < 2e-3
    k2, k1 = curvature(m, PBE, 2), curvature(m, PBE, -1)
    assert abs(k2 / k1 - 4) < 1e-2
    assert abs((k2 - k1 - curvature(m, PBE, 2, False) + curvature(m, PBE, -1, False)) / tan2 - 1) < 5e-3
    dX, dL, dP = spread(m, LDAX), spread(m, LDA), spread(m, PBE)
    tan = dP - spread(m, PBE, False)
    assert band[s][0] - 2e-3 < dX / x2 < band[s][1] + 2e-3
    assert tan < 0 and tan2 < 0
    bare = dict(m); bare['n'] = np.array([k * Rr**2 / (4*pi)] * 2)
    dXb = spread(bare, LDAX)
    assert dXb < dX < 0
    fine = make_grid(at.mol, 70, 590)
    fro = {}
    for xc, d in ((LDA, dL), (PBE, dP)):
        fro[xc] = [at.e_dft(xc, dens(c), fine) for c in (c_re, c_co)]
        assert abs(fro[xc][0] - fro[xc][1] - dH - d) < 1e-4   # Lebedev and radial grid error
    print('%s: F2 = %.2f mHa, <w> = %.3f, D_H = %.3f mHa' % (sym, 1e3*F2, np.sum(w*Rr**2*rr**3)*h, 1e3*dH))
    print('%s: D_x quadratic %.3f, exact %.3f, bare shell %.3f mHa' % (sym, 1e3*x2, 1e3*dX, 1e3*dXb))
    print('%s: D_c(VWN) %.3f mHa; D_xc quadratic %.3f, exact %.3f mHa' % (sym, 1e3*(dL-dX), 1e3*xc2, 1e3*dL))
    print('%s: LDA net, quadratic estimate %.3f mHa = %.4f eV' % (sym, 1e3*(dH+xc2), EV*(dH+xc2)))
    print('%s: LDA net, frozen exact %.3f mHa = %.4f eV' % (sym, 1e3*(dH+dL), EV*(dH+dL)))
    print('%s: PBE D_xc %.3f mHa, net %.3f mHa = %.4f eV' % (sym, 1e3*dP, 1e3*(dH+dP), EV*(dH+dP)))
    print('%s: PBE tangential part %.3f, quadratic %.3f mHa' % (sym, 1e3*tan, 1e3*tan2))
    print('%s: frozen HF, largest difference %.1e mHa' % (sym, 1e3*dhf))
    if sym == 'B':
        cq = rng.normal(size=3); cq /= np.linalg.norm(cq)
        noise = [abs(at.exc(PBE, dens(cq), g) - at.exc(PBE, dens(c_re), g))
                 for g in (fine, make_grid(at.mol, 70, 50))]
        assert noise[0] < 1e-4
        print('B: PBE noise, tilted real p: 590 pts %.4f, 50 pts %.4f mHa' % (1e3*noise[0], 1e3*noise[1]))
        for xc, name in ((LDA, 'LDA'), (PBE, 'PBE')):
            rel = [at.e_dft(xc, at.scf(xc, [o, [0, 0, 0]], np.ascontiguousarray(dens(c).real))[0], fine)
                   for o, c in (([0, 0, 1], c_re), ([0.5, 0.5, 0], c_co))]
            gain = [rel[i] - fro[xc][i] for i in (0, 1)]
            assert max(gain) < 1e-6
            if xc == LDA:
                assert gain[0] < gain[1]
                print('B: LDA relaxation real %.3f, complex %.3f mHa' % (1e3*gain[0], 1e3*gain[1]))
            print('B: %s net, self-consistent %.3f mHa = %.4f eV' % (name, 1e3*(rel[0]-rel[1]), EV*(rel[0]-rel[1])))

# exact theory in a finite basis: FCI of boron, three lowest roots
at = Atom('B', 1, '6-31g')
Cm = np.hstack(list(at.spherical(1, 0)[1][0].values()))
no = Cm.shape[1]
cis = fci.direct_spin1.FCI(at.mol)
cis.conv_tol, cis.max_cycle, cis.verbose = 1e-12, 200, 0
eri = np.einsum('ijkl,ia,jb,kc,ld->abcd', at.eri, Cm, Cm, Cm, Cm, optimize=True)
e, v = cis.kernel(Cm.T @ at.h @ Cm, np.ascontiguousarray(eri), no, (3, 2), nroots=3)
dm = [[Cm @ cis.trans_rdm1(a, b, no, (3, 2)) @ Cm.T for b in v] for a in v]
Vm = np.array([[np.sum(at.V * d) for d in row] for row in dm])
assert np.ptp(e) < 1e-8
assert abs(Vm - Vm[0, 0] * np.eye(3)).max() < 2e-5        # Davidson residual enters linearly
Ur, Uc = at.U(dm[0][0]), at.U((dm[0][0] + dm[1][1]) / 2)
Us = at.U((dm[0][0] + dm[1][1] + dm[2][2]) / 3)
assert Ur - Uc > 1e-3 and abs((Ur - Us) / (Uc - Us) - 4) < 5e-3
print('B FCI/6-31G: E = %.6f Ha, spread of 3 roots %.1e mHa' % (e[0], 1e3*np.ptp(e)))
print('B FCI: V_ne = %.5f Ha, F = E - V_ne = %.5f Ha' % (Vm[0, 0], e[0] - Vm[0, 0]))
print('B FCI: V_ne matrix minus identity part %.1e mHa' % (1e3*abs(Vm - Vm[0, 0]*np.eye(3)).max()))
print('B FCI: U-U_sph real %.3f, complex %.3f mHa, ratio %.3f' % (1e3*(Ur-Us), 1e3*(Uc-Us), (Ur-Us)/(Uc-Us)))
print('B FCI: U real - U complex = %.3f mHa' % (1e3*(Ur-Uc)))
print('1 Ha = %.4f eV' % EV)
print('every check passed')
```

Printed output:

```
bracket/(2w^2/15): electron 0.940..1.000, hole 1.000..1.193
C = 0.93053; H2p angular: real 1.18002, complex 1.05061, diff 0.12941
H2p: F2 = 87.891 mHa, int R^(8/3) r^2 dr = 0.19426 bohr^-1
H2p: D_H = 5.273 mHa, D_x = -10.062 mHa, ratio 1.908
H2p: net = -4.789 mHa = -0.1303 eV
B: F2 = 186.98 mHa, <w> = 0.485, D_H = 11.219 mHa
B: D_x quadratic -13.682, exact -12.955, bare shell -23.061 mHa
B: D_c(VWN) 0.746 mHa; D_xc quadratic -12.863, exact -12.209 mHa
B: LDA net, quadratic estimate -1.644 mHa = -0.0447 eV
B: LDA net, frozen exact -0.990 mHa = -0.0269 eV
B: PBE D_xc -14.864 mHa, net -3.645 mHa = -0.0992 eV
B: PBE tangential part -2.633, quadratic -2.995 mHa
B: frozen HF, largest difference 7.1e-12 mHa
B: PBE noise, tilted real p: 590 pts 0.0000, 50 pts 0.0022 mHa
B: LDA relaxation real -0.744, complex -0.192 mHa
B: LDA net, self-consistent -1.542 mHa = -0.0419 eV
B: PBE net, self-consistent -4.603 mHa = -0.1253 eV
C: F2 = 240.21 mHa, <w> = 0.319, D_H = 14.413 mHa
C: D_x quadratic -13.709, exact -14.885, bare shell -23.041 mHa
C: D_c(VWN) 0.637 mHa; D_xc quadratic -13.218, exact -14.248 mHa
C: LDA net, quadratic estimate 1.195 mHa = 0.0325 eV
C: LDA net, frozen exact 0.164 mHa = 0.0045 eV
C: PBE D_xc -17.690 mHa, net -3.277 mHa = -0.0892 eV
C: PBE tangential part -3.369, quadratic -2.546 mHa
C: frozen HF, largest difference 1.4e-11 mHa
O: F2 = 313.22 mHa, <w> = 0.478, D_H = 18.793 mHa
O: D_x quadratic -23.338, exact -22.102, bare shell -39.748 mHa
O: D_c(VWN) 2.584 mHa; D_xc quadratic -20.533, exact -19.519 mHa
O: LDA net, quadratic estimate -1.739 mHa = -0.0473 eV
O: LDA net, frozen exact -0.725 mHa = -0.0197 eV
O: PBE D_xc -26.141 mHa, net -7.348 mHa = -0.1999 eV
O: PBE tangential part -6.365, quadratic -7.359 mHa
O: frozen HF, largest difference 1.4e-11 mHa
F: F2 = 368.76 mHa, <w> = 0.317, D_H = 22.125 mHa
F: D_x quadratic -21.391, exact -23.212, bare shell -36.157 mHa
F: D_c(VWN) 2.135 mHa; D_xc quadratic -19.645, exact -21.077 mHa
F: LDA net, quadratic estimate 2.480 mHa = 0.0675 eV
F: LDA net, frozen exact 1.048 mHa = 0.0285 eV
F: PBE D_xc -28.412 mHa, net -6.286 mHa = -0.1711 eV
F: PBE tangential part -7.046, quadratic -5.518 mHa
F: frozen HF, largest difference 2.8e-11 mHa
B FCI/6-31G: E = -24.562892 Ha, spread of 3 roots 1.1e-11 mHa
B FCI: V_ne = -57.07777 Ha, F = E - V_ne = 32.51488 Ha
B FCI: V_ne matrix minus identity part 1.8e-09 mHa
B FCI: U-U_sph real 14.320, complex 3.580 mHa, ratio 4.000
B FCI: U real - U complex = 10.740 mHa
1 Ha = 27.2114 eV
every check passed
```
